# The sp3 Bethe Lattice: Merged Low Valence Peaks, Surviving Gap: verification in Python

```python
# RESULT UNDER TEST
# An sp3 nearest-neighbour model with Harrison couplings is solved on the
# fourfold ringless tree (Bethe lattice) by iterating the 4x4 self-energy
#   S1 = V1 [z - E0 - sum_{j not 1} P Rj S1 Rj^T P]^-1 V1^T .
# Compared with diamond, the dip between the two lowest valence peaks is
# filled, while the gap survives with two filled orbitals per atom.
# z: complex energy; E0: on-site energies (s,x,y,z); V1: hopping on bond 1;
# Rj: rotation taking bond 1 to bond j; P: inversion (p orbitals change sign).
# Energies in eV from the p level; DOS per atom and per spin.
import numpy as np
from itertools import permutations
from scipy.constants import hbar, m_e, e
from scipy.signal import find_peaks

DIRS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
ROTS = [np.diag(np.r_[1.0, np.sqrt(3) * u]) for u in DIRS]
PARITY = np.diag([1.0, -1, -1, -1])
OTHERS = sum(np.kron(PARITY @ r, PARITY @ r) for r in ROTS[1:])
ALL = sum(np.kron(r, r) for r in ROTS)
EYE = np.eye(4)
ES = -7.2
E0 = np.diag([ES, 0.0, 0.0, 0.0])
BOND = 0.235  # nm


def couplings(d_nm):
    unit = hbar**2 / (m_e * (d_nm * 1e-9)**2) / e
    return unit * np.array([-1.32, 1.42, 2.22, -0.63])


def hopping(u, v):
    ss, sp, pps, ppp = v
    h = np.empty((4, 4))
    h[0, 0] = ss
    h[0, 1:] = sp * u
    h[1:, 0] = -sp * u
    h[1:, 1:] = (pps - ppp) * np.outer(u, u) + ppp * np.eye(3)
    return h


def step(s, z, hop2, onsite):
    m = z[:, None, None] * EYE - onsite - (s @ OTHERS.T).reshape(-1, 4, 4)
    return np.linalg.inv(m).reshape(-1, 16) @ hop2.T


def solve(z, hop, onsite=E0, tol=1e-9, maxit=40000):
    z = np.asarray(z, complex)
    hop2 = np.kron(hop, hop)
    s = np.zeros((len(z), 16), complex)
    active = np.arange(len(z))
    for _ in range(maxit):
        old = s[active]
        new = step(old, z[active], hop2, onsite)
        change = np.abs(new - old).max(axis=1)
        s[active] = 0.5 * (old + new)
        active = active[change > tol]
        if len(active) == 0:
            return s
    raise AssertionError("self-energy did not converge")


def green(z, s, onsite=E0):
    z = np.asarray(z, complex)
    return np.linalg.inv(z[:, None, None] * EYE - onsite
                         - (s @ ALL.T).reshape(-1, 4, 4))


def dos_of(g):
    return -np.trace(g, axis1=1, axis2=2).imag / np.pi


def tree_dos(energy, eta, hop):
    z = np.asarray(energy) + 1j * eta
    return dos_of(green(z, solve(z, hop)))


V = couplings(BOND)
HOPS = np.array([hopping(u, V) for u in DIRS])
HOP1 = HOPS[0]
rng = np.random.default_rng(7)


# ---- geometry of a tree with free dihedral angles ----
def frame(w, gen):
    e1 = np.cross(w, gen.normal(size=3))
    e1 /= np.linalg.norm(e1)
    return np.column_stack([e1, np.cross(w, e1), w])


FRAME0 = frame(DIRS[0], rng)


def jitter(dirs, spread, gen):
    dirs = dirs + spread * gen.normal(size=dirs.shape)
    return dirs / np.linalg.norm(dirs, axis=1)[:, None]


def other_bonds(w, gen, spread=0.0):
    rot = frame(w, gen) @ FRAME0.T
    return jitter(DIRS[1:] @ rot.T, spread, gen)


def explicit_tree(depth):
    n_atoms = 1 + sum(4 * 3**k for k in range(depth))
    h = np.kron(np.eye(n_atoms), E0)
    todo, count = [(0, DIRS, 0)], 1
    while todo:
        i, bonds, level = todo.pop()
        for u in bonds:
            c = count
            count += 1
            t = hopping(u, V)
            h[4*i:4*i+4, 4*c:4*c+4] = t
            h[4*c:4*c+4, 4*i:4*i+4] = t.T
            if level + 1 < depth:
                todo.append((c, other_bonds(-u, rng), level + 1))
    assert count == n_atoms
    return h


# ---- test: recursion against direct inversion of an explicit tree ----
DEPTH = 4
h_tree = explicit_tree(DEPTH)
z_test = np.array([-9.0 + 0.4j, -3.0 + 0.3j, 1.5 + 0.5j])
s_cut = np.zeros((3, 16), complex)
for _ in range(DEPTH):
    s_cut = step(s_cut, z_test, np.kron(HOP1, HOP1), E0)
g_cut = green(z_test, s_cut)
g_direct = np.array([np.linalg.inv(z * np.eye(len(h_tree)) - h_tree)[:4, :4]
                     for z in z_test])
tree_error = np.abs(g_cut - g_direct).max()
assert tree_error < 1e-9

# ---- test: closed form when only facing bond hybrids are coupled ----
v1 = ES / 4
v2 = (V[0] - 2 * np.sqrt(3) * V[1] - 3 * V[2]) / 4
hybrid = np.array([1.0, 1, 1, 1]) / 2
hop_h = v2 * np.outer(hybrid, PARITY @ hybrid)
zh = np.array([-11 + 0.3j, -8 + 0.3j, -2 + 0.3j, 3 + 0.3j])
g_num = green(zh, solve(zh, hop_h))[:, 0, 0]
big_d = zh**2 - v2**2 - 4 * v1 * zh
w = big_d / (v1 * v2)
root = np.sqrt(w - np.sqrt(12)) * np.sqrt(w + np.sqrt(12))
g_closed = (-1 / (4 * v1)
            + (zh + big_d / (4 * v1)) / (v1 * v2) * 3 / (w + 2 * root))
hybrid_error = np.abs(g_num - g_closed).max()
assert hybrid_error < 1e-6


# ---- diamond crystal ----
def crystal_levels(q):
    q = np.atleast_2d(q)
    phase = np.exp(2j * np.pi * np.column_stack([np.zeros(len(q)), q]))
    ab = np.einsum('nj,jab->nab', phase, HOPS)
    h = np.zeros((len(q), 8, 8), complex)
    h[:, :4, :4] = E0
    h[:, 4:, 4:] = E0
    h[:, :4, 4:] = ab
    h[:, 4:, :4] = ab.conj().transpose(0, 2, 1)
    return np.linalg.eigvalsh(h)


def mesh(n, shift, half):
    a = (np.arange(n) + shift) / n
    first = a[:n // 2] if half else a
    return np.array(np.meshgrid(first, a, a, indexing='ij')).reshape(3, -1).T


lev_g = crystal_levels([0, 0, 0])[0]
lev_x = crystal_levels([0, 0.5, 0.5])[0]
lev_l = crystal_levels([0.5, 0.5, 0.5])[0]
assert abs(lev_g[3] + 4 * (V[2] + 2 * V[3]) / 3) < 1e-9
assert abs(lev_x[0] - lev_x[1]) < 1e-9


def crystal_gap(n):
    ev = crystal_levels(mesh(n, 0.0, False))
    return ev[:, 3].max(), ev[:, 4].min()


vb_coarse, cb_coarse = crystal_gap(20)
vb_c, cb_c = crystal_gap(32)
gap_c = cb_c - vb_c
assert gap_c > 0

ETA = 0.1
grid = np.arange(-16.0, 8.0, 0.02)
bins = np.arange(-20.0, 14.0, 0.01)
centres = 0.5 * (bins[1:] + bins[:-1])
lorentz = ETA / np.pi / ((grid[:, None] - centres)**2 + ETA**2)


def crystal_dos(ev):
    count = np.histogram(ev, bins)[0]
    assert count.sum() == ev.size
    return lorentz @ count / (2 * len(ev))


ev_small = crystal_levels(mesh(32, 0.5, True))
ev_large = crystal_levels(mesh(48, 0.5, True))
d_small, d_cryst = crystal_dos(ev_small), crystal_dos(ev_large)
d_tree = tree_dos(grid, ETA, HOP1)

# ---- test: moments agree until the first ring, then differ by rings ----
mu_c = [(ev_small**n).sum() / (2 * len(ev_small)) for n in range(7)]
power, mu_t = np.eye(len(h_tree))[:, :4], []
for n in range(7):
    mu_t.append(np.trace(power[:4]))
    power = h_tree @ power
for n in range(6):
    assert abs(mu_c[n] - mu_t[n]) < 1e-8 * max(1, abs(mu_t[n]))
ring_sum = sum(np.trace(HOPS[a] @ HOPS[c].T @ HOPS[b] @ HOPS[a].T
                        @ HOPS[c] @ HOPS[b].T)
               for a, b, c in permutations(range(4), 3))
assert abs(mu_c[6] - mu_t[6] - ring_sum) < 1e-8 * abs(mu_t[6])
assert abs(ring_sum) > 1.0


# ---- the two low peaks and the dip between them ----
def dip_depth(d):
    left = np.maximum.accumulate(d)
    right = np.maximum.accumulate(d[::-1])[::-1]
    return (1 - d / np.minimum(left, right)).max()


low = np.where(grid < lev_x[0])[0]
i1 = low[np.argmax(d_cryst[low])]
valence = grid < vb_c
peaks = find_peaks(d_cryst[valence], prominence=0.03 * d_cryst[valence].max())[0]
i2 = peaks[grid[peaks] > lev_x[0] + 0.3][0]
i_dip = i1 + np.argmin(d_cryst[i1:i2 + 1])
dip_c = dip_depth(d_cryst[:i2 + 1])
dip_small = dip_depth(d_small[:i2 + 1])
dip_t = dip_depth(d_tree[:i2 + 1])
assert abs(grid[i_dip] - lev_x[0]) < 0.7
assert abs(dip_c - dip_small) < 0.05
assert dip_c > 0.3 and dip_t < 0.25 * dip_c


# ---- band edges of the tree from the power of the broadening ----
def exponent(energy, eta, hop):
    en = np.asarray(energy, float)
    z = np.r_[en + 1j * eta, en + 0.5j * eta]
    d = dos_of(green(z, solve(z, hop)))
    return np.log2(d[:len(en)] / d[len(en):])


def gap_edges(hop, inside, eta):
    k = 0.1 * np.arange(0, 60)
    outer, inner = [], []
    for sign in (-1, 1):
        p = exponent(inside + sign * k, eta, hop)
        assert p[0] > 0.9 and (p < 0.5).any()
        first = np.argmax(p < 0.5)
        outer.append(inside + sign * k[first])
        inner.append(inside + sign * k[first - 1])
    outer, inner = np.array(outer), np.array(inner)
    for _ in range(8):
        mid = 0.5 * (outer + inner)
        band = exponent(mid, eta, hop) < 0.5
        outer, inner = np.where(band, mid, outer), np.where(band, inner, mid)
    return 0.5 * (outer + inner)


inside = 0.5 * (vb_c + cb_c)
edges = gap_edges(HOP1, inside, 2e-3)
edges_rough = gap_edges(HOP1, inside, 8e-3)
gap_t = edges[1] - edges[0]
gap_rough = edges_rough[1] - edges_rough[0]
assert gap_t > 0.5 and abs(gap_t - gap_rough) < 0.05
gap_bond = {}
for f in (0.98, 1.02):
    ed = gap_edges(hopping(DIRS[0], couplings(f * BOND)), inside, 8e-3)
    gap_bond[f] = ed[1] - ed[0]

# ---- filling below the gap, integrated along the imaginary direction ----
mid_t = edges.mean()
x, wt = np.polynomial.legendre.leggauss(80)
y = 2 * (1 + x) / (1 - x)
zi = mid_t + 1j * y
tr = np.trace(green(zi, solve(zi, HOP1)), axis1=1, axis2=2).real
filling = 2 + (wt * 4 / (1 - x)**2 * tr).sum() / np.pi
assert abs(filling - 2) < 1e-5

# ---- sharply resolved valence band of the tree ----
fine = np.arange(-15.0, edges[0], 0.02)
d_fine = tree_dos(fine, 0.01, HOP1)
dip_fine = dip_depth(d_fine[fine <= grid[i2]])
assert dip_fine < 0.15
tops, lows = find_peaks(d_fine)[0], find_peaks(-d_fine)[0]


# ---- neglected effect: bond-angle disorder, cluster in the ideal tree ----
def branch(u, level, z, s1, gen, spread):
    if level == 0:
        r = np.eye(4)
        r[1:, 1:] = frame(u, gen) @ FRAME0.T
        return r @ s1 @ r.T
    total = sum(branch(v, level - 1, z, s1, gen, spread)
                for v in other_bonds(-u, gen, spread))
    h = hopping(u, V)
    return h @ np.linalg.inv(z[:, None, None] * EYE - E0 - total) @ h.T


def cluster_dos(z, s1, gen, spread):
    total = sum(branch(u, 3, z, s1, gen, spread)
                for u in jitter(DIRS, spread, gen))
    return dos_of(np.linalg.inv(z[:, None, None] * EYE - E0 - total))


coarse = np.arange(-15.0, edges[1], 0.1)
zc = coarse + 1j * ETA
sc = solve(zc, HOP1)
s1 = sc.reshape(-1, 4, 4)
d_ideal = dos_of(green(zc, sc))
assert np.abs(cluster_dos(zc, s1, rng, 0.0) - d_ideal).max() < 1e-6
SPREAD = np.radians(8.0)
samples = np.array([cluster_dos(zc, s1, rng, SPREAD) for _ in range(16)])
d_dis = samples.mean(axis=0)
dip_dis = dip_depth(d_dis[coarse <= grid[i2]])
in_gap = coarse > edges[0]
extra = (samples - d_ideal)[:, in_gap].sum(axis=1) * 0.1
dev = []
for _ in range(500):
    b = jitter(DIRS, SPREAD, rng)
    cosines = (b @ b.T)[np.triu_indices(4, 1)]
    dev.append(np.degrees(np.arccos(cosines) - np.arccos(-1 / 3)))
angle_rms = np.sqrt(np.mean(np.square(dev)))

# ---- printed numbers ----
print(f"bond length {BOND:.3f} nm; s level minus p level {ES:.2f} eV")
print("V ss-sigma, sp-sigma, pp-sigma, pp-pi (eV):", np.round(V, 3))
print(f"explicit tree: {len(h_tree)//4} atoms, max G error {tree_error:.1e} 1/eV")
print(f"hybrid-only closed form: max G error {hybrid_error:.1e} 1/eV")
print("moments 2,4,5 crystal (eV^n):", *[f"{mu_c[n]:.3f}" for n in (2, 4, 5)])
print("moments 2,4,5 tree    (eV^n):", *[f"{mu_t[n]:.3f}" for n in (2, 4, 5)])
print(f"moment 6 crystal {mu_c[6]:.1f}, tree {mu_t[6]:.1f} eV^6")
print(f"six-ring walks sum {ring_sum:.1f} eV^6")
print("crystal levels, eV from p level, lowest five:")
print("  Gamma", np.round(lev_g[:5], 3))
print("  X    ", np.round(lev_x[:5], 3))
print("  L    ", np.round(lev_l[:5], 3))
print(f"crystal valence top {vb_c:.3f}, conduction bottom {cb_c:.3f} eV")
print(f"crystal gap {gap_c:.3f} eV; mesh 20->32 shift "
      f"{gap_c - (cb_coarse - vb_coarse):+.4f} eV")
print(f"tree valence top {edges[0]:.3f}, conduction bottom {edges[1]:.3f} eV")
print(f"tree gap {gap_t:.3f} eV; broadening 8->2 meV shift "
      f"{gap_t - gap_rough:+.4f} eV")
print(f"filled orbitals per atom below tree gap {filling:.7f}")
print(f"common broadening (half width) {ETA:.2f} eV; DOS in 1/eV/atom/spin")
for name, i in (("lower peak", i1), ("dip", i_dip), ("upper peak", i2)):
    print(f"crystal {name} at {grid[i]:.2f} eV: crystal {d_cryst[i]:.3f}, "
          f"tree {d_tree[i]:.3f}")
print(f"dip depth: crystal {100*dip_c:.1f} %, tree {100*dip_t:.2f} %")
print(f"crystal dip depth, mesh 32->48 shift {100*(dip_c-dip_small):+.2f} points")
print(f"tree dip depth at 0.01 eV broadening {100*dip_fine:.2f} %")
print("tree valence maxima at 0.01 eV broadening (eV: DOS):")
print("  " + ", ".join(f"{fine[i]:.2f}: {d_fine[i]:.3f}" for i in tops[:6]))
print("tree valence minima at 0.01 eV broadening (eV: DOS):")
print("  " + ", ".join(f"{fine[i]:.2f}: {d_fine[i]:.3f}" for i in lows[:6]))
print("energy (eV), crystal DOS, tree DOS:")
for en in (-13, -12, -11, -10, -9, -8, -7, -6, -5, -4, -3):
    i = np.argmin(np.abs(grid - en))
    print(f"  {grid[i]:6.2f}  {d_cryst[i]:.3f}  {d_tree[i]:.3f}")
for f, gval in gap_bond.items():
    print(f"bond length x {f:.2f}: tree gap change {gval - gap_rough:+.3f} eV")
print(f"bond-angle disorder: rms deviation at the central atom {angle_rms:.1f} degrees, "
      f"{len(samples)} clusters")
print(f"  dip depth with disorder, this set of clusters only {100*dip_dis:.1f} %")
print(f"  extra states in clean gap {extra.mean():.4f} +- "
      f"{extra.std(ddof=1)/np.sqrt(len(extra)):.4f} per atom and spin (sets of clusters scatter more than this error; nearly all near the gap edges)")
print("finished without a failed check")
```

It prints:

```
bond length 0.235 nm; s level minus p level -7.20 eV
V ss-sigma, sp-sigma, pp-sigma, pp-pi (eV): [-1.821  1.959  3.063 -0.869]
explicit tree: 161 atoms, max G error 4.7e-16 1/eV
hybrid-only closed form: max G error 8.7e-10 1/eV
moments 2,4,5 crystal (eV^n): 139.398 12311.514 -131000.969
moments 2,4,5 tree    (eV^n): 139.398 12311.514 -131000.969
moment 6 crystal 1580627.3, tree 1579646.6 eV^6
six-ring walks sum 980.7 eV^6
crystal levels, eV from p level, lowest five:
  Gamma [-14.485  -1.766  -1.766  -1.766   0.085]
  X     [-9.382 -9.382 -5.243 -5.243  2.182]
  L     [-11.793  -7.898  -3.505  -3.505  -0.02 ]
crystal valence top -1.766, conduction bottom -0.020 eV
crystal gap 1.747 eV; mesh 20->32 shift +0.0000 eV
tree valence top -2.652, conduction bottom 0.270 eV
tree gap 2.922 eV; broadening 8->2 meV shift +0.0012 eV
filled orbitals per atom below tree gap 2.0000000
common broadening (half width) 0.10 eV; DOS in 1/eV/atom/spin
crystal lower peak at -11.64 eV: crystal 0.171, tree 0.115
crystal dip at -9.38 eV: crystal 0.035, tree 0.110
crystal upper peak at -7.90 eV: crystal 0.235, tree 0.117
dip depth: crystal 79.7 %, tree 5.83 %
crystal dip depth, mesh 32->48 shift -0.80 points
tree dip depth at 0.01 eV broadening 4.76 %
tree valence maxima at 0.01 eV broadening (eV: DOS):
  -12.98: 0.125, -4.66: 0.388
tree valence minima at 0.01 eV broadening (eV: DOS):
  -9.64: 0.110
energy (eV), crystal DOS, tree DOS:
  -13.00  0.082  0.119
  -12.00  0.140  0.117
  -11.00  0.146  0.112
  -10.00  0.084  0.110
   -9.00  0.068  0.111
   -8.00  0.211  0.116
   -7.00  0.115  0.128
   -6.00  0.087  0.164
   -5.00  0.454  0.361
   -4.00  0.373  0.363
   -3.00  0.164  0.269
bond length x 0.98: tree gap change +0.328 eV
bond length x 1.02: tree gap change -0.308 eV
bond-angle disorder: rms deviation at the central atom 10.8 degrees, 16 clusters
  dip depth with disorder, this set of clusters only 3.6 %
  extra states in clean gap 0.0692 +- 0.0065 per atom and spin (sets of clusters scatter more than this error; nearly all near the gap edges)
finished without a failed check
```
